The Bloch-Gruneisen temperature of a GaN channel, with first corrections

**One electron turned back**

Take an electron at the Fermi level of a two-dimensional channel, moving along +x with wavevector k_F. A sound wave travelling in the plane reverses its motion. If the electron's energy hardly changes, its wavevector goes from +k_F to −k_F, so the phonon supplies a wavevector of magnitude 2k_F. With sound speed v, the phonon energy is 2k_F v in atomic units (ħ = m_e = e = 1). The Bloch-Gruneisen temperature T_BG is the temperature whose thermal energy equals this:

k_B T_BG = 2 k_F v.

Well above T_BG the phonons that reverse electrons are thermally abundant. Far below it, at less than about a tenth of T_BG, they are frozen out, and the remaining phonons turn an electron mostly through small angles.

**The estimate**

Let the sheet density be n, with two spins, one conduction valley, one filled subband and a circular Fermi line. In a channel of unit area, each orbital occupies an area (2π)² of wavevector space, so

n = 2 · πk_F²/(2π)² = k_F²/(2π), hence k_F = √(2πn).

The effective mass does not enter. For n = 10¹³ cm⁻² = 0.1 nm⁻²,

k_F = √(0.628 nm⁻²) = 0.793 nm⁻¹, 2k_F = 1.585 nm⁻¹.

With v = 8000 m/s and ħ = 6.582×10⁻¹⁶ eV s restored,

2ħk_F v = 6.582×10⁻¹⁶ × 1.585×10⁹ × 8000 eV = 0.00835 eV.

Division by k_B = 8.617×10⁻⁵ eV/K gives T_BG ≈ 97 K. Since T_BG ∝ v√n, halving the density at fixed v gives 68.5 K and doubling it gives 137 K.

**First correction to the geometry**

The phonon energy was neglected in the electron's energy balance. Let an electron on the Fermi line absorb an in-plane phonon q and reach wavevector k′:

k′² − k_F² = 2mvq.

The triangle inequality gives q ≤ k_F + k′. Inserting this on the right and dividing by k′ + k_F gives k′ ≤ k_F + 2mv, so

q ≤ 2k_F + 2mv = 2k_F(1 + v/v_F), v_F = k_F/m.

Exact reversal attains the limit. For a GaN mass m = 0.2, v/v_F = 0.017, a shift of 1.7% relative to 2k_F. A phonon that also has the typical q_z found below raises this to about 2%. The scattering is therefore treated as elastic in its angles, with q = 2k_F sin(θ/2) for deflection θ.

**The scattering rate**

To see what T_BG does to resistance, let the electrons drift with small velocity u and assume a rigidly displaced Fermi distribution. This is the lowest-order variational treatment, which can only overestimate the resistance of the model. The error is small at and above T_BG, but it can reach tens of percent at a fraction of T_BG, where electrons of different energies scatter at different rates. Phonons stay in equilibrium. Write t = k_B T, ω for the phonon energy, x = ω/t and N = 1/(eˣ − 1).

For absorption k → k + q, the drift makes the ratio of forward to reverse rates exp(−q·u/t). To first order, the net rate is the equilibrium absorption rate times −q·u/t. Each event adds momentum q. Averaging over directions replaces q(q·u) by q²u/2. Dividing the momentum loss by the total momentum nmu gives

1/τ = Σ (equilibrium absorption rate) q²/(2nmt),

where the sum runs over processes per unit area. Emission is already counted as the reverse process.

The equilibrium rate contains f(E)[1 − f(E+ω)], where f is the Fermi function. Because f(E+ω)[1 − f(E)] = e⁻ˣ f(E)[1 − f(E+ω)], subtraction gives

f(E)[1 − f(E+ω)] = (N+1)[f(E) − f(E+ω)].

For a degenerate gas the integral over E is ω(N+1). Absorption is also proportional to the phonon number N, so the equilibrium rate carries the factor ωN(N+1).

Bulk phonons have a component q_z across the channel as well as q in the plane, with Q² = q² + q_z² and ω = vQ. Let |M|² be the squared coupling to one phonon mode multiplied by the crystal volume, and let I(q_z) be the Fourier transform of the normalized channel density ψ(z)². The golden rule supplies 2π. The spin factor and the initial and final densities of states supply 2(m/2π)(m/4π²), so the prefactor is m²/(2π²). Finally,

q²/(2nmt) = 2π(1 − cos θ)/(mt),

because q² = 2k_F²(1 − cos θ) and n = k_F²/(2π). Hence

1/τ = (m/2π) ∫₀^{2π} dθ (1 − cos θ) ∫ dq_z/(2π) |M|²|I|² 2xN(N+1).

For a deformation potential D and crystal density ρ, the squared strain of one phonon mode gives |M|² = D²Q/(2ρv).

**Hot limit and its first correction**

Since N(N+1) = 1/[4 sinh²(x/2)] and sinh²y = y²(1 + y²/3 + …),

2xN(N+1) = (2/x)(1 − x²/12 + …).

In the leading term Q cancels:

|M|² · 2/x = D²t/(ρv²).

The angular integral of 1 − cos θ is 2π, and Parseval's theorem gives ∫dq_z |I|²/(2π) = ∫ψ⁴dz. Therefore

1/τ_hot = [mD²k_B T/(ρv²)] ∫ψ⁴dz.

The correction needs the mean of x² = (T_BG/T)²[sin²(θ/2) + q_z²/(4k_F²)]. With weight 1 − cos θ = 2sin²(θ/2), the mean of sin²(θ/2) is the ratio of the averages of sin⁴ and sin², which is (3/8)/(1/2) = 3/4. Thus

τ_hot/τ = 1 − (1/12)[3/4 + ⟨q_z²⟩/(4k_F²)](T_BG/T)² + …,

where ⟨q_z²⟩ is weighted by |I|².

The channel profile was found by solving the Schrödinger and Poisson equations together on a grid. The model has a hard wall at the interface, Hartree repulsion, an electron temperature of 20 K, static permittivity 9 and a buffer charge of 2×10¹¹ cm⁻². Its lowest subband gives a root-mean-square q_z of 0.836 nm⁻¹. The bracket is then 0.75 + (0.836/1.585)² = 1.03, and

τ_hot/τ ≈ 1 − 0.086(T_BG/T)².

Numerical integration of the full rigid-shift rate, divided by the linear law fixed at 20T_BG, compares as follows:

- 300 K: expansion 0.991, integral 0.991.
- 97 K: expansion 0.914, integral 0.920.
- 48 K: expansion 0.66, integral 0.73.
- 19 K: expansion negative and useless, integral 0.21.

At T_BG itself the rate is only 8% below the linear law. T_BG marks the scale of a gradual crossover, and the strong suppression comes at a fraction of it.

Nor is 2k_F v an upper limit on phonon energy, because q_z is not limited by the Fermi circle. A phonon with q = 2k_F and the root-mean-square q_z corresponds to 110 K.

**Cold limit and its first correction**

When T ≪ T_BG, small Q dominates. Put φ = θ/2, so q = 2k_F sin φ. By symmetry in θ and q_z, the rate becomes

1/τ = (4m/π²) ∫₀^{π/2} dφ sin²φ ∫₀^∞ dq_z |M|²|I|² 2xN(N+1).

At small q, dφ ≈ dq/(2k_F), sin²φ = q²/(4k_F²) and I ≈ 1. In polar coordinates q = Q cos α, the angular integral of cos²α over a quarter circle is π/4. Four powers of Q remain: two from q², one from |M|² and one from the area element. Setting Q = xt/v gives (t/v)⁵. Since N(N+1) = −dN/dx, integration by parts yields

∫₀^∞ xᵖN(N+1)dx = p! ζ(p),

where ζ is the Riemann zeta function. With p = 5,

1/τ_cold = 15ζ(5) mD²(k_B T)⁵/(πρv⁶k_F³).

The first correction has two sources. The exact dφ contributes a factor 1 + q²/(8k_F²), and the channel's width contributes |I|² ≈ 1 − σ²q_z², where σ² is the variance of z in ψ². With the weight cos²α, the means of q²/Q² and q_z²/Q² are 3/4 and 1/4. The thermal moment ratio is 7!ζ(7)/[5!ζ(5)] ≈ 40.8. The T⁵ law is therefore multiplied by

1 + 40.8(3/8 − k_F²σ²)(T/T_BG)² + ….

The large coefficient confines this expansion to temperatures well below T_BG/5. Between 9.7 K and 19.4 K, the ratio to the linear law computed with the rigid shift rises from 0.0213 to 0.213. The rate itself rises by a factor of 20, a mean exponent of 4.3 rather than 5.

**Cold limit with screening**

Static Thomas-Fermi screening in an ideally thin layer multiplies the matrix element by q/(q + q_s). The bare interaction 2π/(ε_s q), with ε_s the static permittivity, and the density of states m/π give q_s = 2m/ε_s. Here q_s = 0.0444 bohr⁻¹ = 0.84 nm⁻¹. At small q the rate acquires

(q/q_s)²(1 − 2q/q_s + …).

The leading law becomes T⁷, and its first correction is linear in T. The local exponent is 7 − 2⟨q⟩/q_s, with

⟨q⟩ = 2k_F(T/T_BG)[8ζ(8)/ζ(7)][(8/15)/(3π/16)] ≈ 7.2 · 2k_F T/T_BG.

At T_BG/1000 this gives ⟨q⟩ = 0.0114 nm⁻¹ and an exponent of 6.973, in agreement with the numerical slope for thin-layer screening. A channel of finite thickness screens less strongly, by a relative amount that is also linear in q, so this correction does not carry over to the real channel.

Near T_BG this temperature-independent screening hardly changes the shape of the crossover: the ratio to its own linear law is 0.917, against 0.920 without screening. The rate itself does fall: at q = 2k_F the factor [q/(q + q_s)]² is 0.43.

**The real channel**

The density, mass and longitudinal sound speed are rough typical values for an AlGaN/GaN high-electron-mobility transistor. The one-subband assumption is only approximate. The Hartree model places 94% of the electrons in the lowest subband, lowering its T_BG to 94 K. Exchange, correlation and penetration into the barrier are absent, so this share is a model estimate. Slow transverse sound, at roughly 4000 m/s, has its own scale of 48 K. It produces no dilation in an isotropic crystal and so lies outside the deformation-potential rate, but it can couple piezoelectrically. In GaN this coupling can dominate the acoustic resistance well below T_BG, so the cold power laws above describe only the deformation-potential part.

At operating temperature another process matters more. For D = 8 eV and ρ = 6100 kg/m³, the unscreened acoustic rate alone gives a mobility of about 37,000 cm²/Vs at T_BG and 11,000 cm²/Vs at 300 K. For polar optical phonons of 0.09 eV, the coupling is |M|² = 2πω(1/ε_∞ − 1/ε_s)/Q², with high-frequency permittivity ε_∞ = 5.4. Integrating the same momentum balance numerically, with the full energy change retained, gives about 500,000 and 1,100 cm²/Vs at those two temperatures. Optical scattering is thus the weaker of the two at T_BG and about ten times as strong as acoustic scattering at 300 K.

These are component mobilities with all electrons in one subband. They omit piezoelectric coupling, impurities, interface roughness, intersubband scattering and screening by the electrons. The room-temperature optical value is below the roughly 1500–2000 cm²/Vs typical of good channels, so it supports the ordering of the mechanisms better than it predicts a device mobility. The 97 K estimate sets the temperature scale of the longitudinal deformation-potential part of the resistance; it does not locate a visible change in the total mobility of a warm transistor.
